# Fifth-order predistortion of a cubic amplifier

## Problem 1: Put the two stages in one formula

**Lecturer:** The carrier signal is $v(t)=\mathrm{Re}[V(t)e^{i\omega t}]$, so a positive phase of the envelope $V$ is a phase advance. Divide the envelope at the amplifier input by a fixed reference amplitude $V_r$ and call the result $u$. Divide the output envelope by $V_r$ and by the complex small-signal gain, and call that $y$. The amplifier is assumed to respond without memory as

$$y=u+a\,u|u|^2,\qquad a\ \text{complex and constant}.$$

A predistorter stands in front of it and turns the wanted envelope $x$ into $u=x\,g(r)$, with $r=|x|^2$ and a complex function $g$. Find $y/x$ in terms of $g$, $a$ and $r$.

**Student:** The wanted output is $y=x$. Why not solve for $u$ directly?

**Lecturer:** Because we want a polynomial in $x$, and for that we need the orders separated. Go ahead and substitute.

**Solution.**

**Student:** The magnitude gives $|u|^2=|x|^2|g|^2=r\,g g^*$. Then

$$y=xg+a\,(xg)(r\,gg^*),$$

and dividing by $x$,

$$\frac{y}{x}=g+a\,r\,g^2g^*.$$

**Lecturer:** Notice what the cubic term holds: two factors $g$ and one factor $g^*$. Perfect linearisation would mean that the right side equals 1 at every $r$. We ask for less, namely that its power series in $r$ starts with 1 and has no terms in $r$ and $r^2$.

**Student:** And how does a power of $r$ translate into an order of distortion?

**Lecturer:** Multiply back by $x$. The term in $r$ becomes $x|x|^2$, of third order, the term in $r^2$ becomes $x|x|^4$, of fifth order, and the term in $r^3$ becomes $x|x|^6$, of seventh order. Here $O(|x|^n)$ refers to $|x|\to0$ at fixed $a$.

## Problem 2: Cancel the third order

**Lecturer:** Take $g=1+br+cr^2$ with complex constants $b$ and $c$. Choose $b$ so that the third-order distortion vanishes. Then decide whether a different kind of cubic term, such as $x^3$ or $x^*|x|^2$, could do the same job.

**Solution.**

**Student:** In $a\,r\,g^2g^*$ there is already one factor $r$, so to first order I may set $g=1$ behind it. That leaves

$$\frac{y}{x}=1+(b+a)\,r+O(r^2),$$

and therefore $b=-a$. But I assumed the form $x|x|^2$. What if I had allowed every cubic polynomial in $x$ and $x^*$?

**Lecturer:** Call that polynomial $Q(x)$, with all its terms of degree three, and put $u=x+Q(x)+O(|x|^5)$. Replacing $u$ by $x$ inside the cubic term of the amplifier changes the output by $O(|x|^5)$, so

$$y=x+Q(x)+a\,x|x|^2+O(|x|^5).$$

**Student:** The third-order part must vanish for every $x$, so $Q(x)=-a\,x|x|^2$. The other cubic terms have coefficient zero.

**Lecturer:** Now read off what this does to the amplitude. The amplifier alone has

$$|1+ar|^2=1+2r\,\mathrm{Re}\,a+O(r^2),$$

so compression at small drive means $\mathrm{Re}\,a<0$. The predistorter has

$$|g|^2=1-2r\,\mathrm{Re}\,a+O(r^2),$$

which for the same $a$ starts to rise. It expands where the amplifier compresses.

## Problem 3: Cancel the fifth order

**Lecturer:** Keep $b=-a$ and find $c$.

**Student:** Before I calculate: for a real function $u+au^3$, reversion of the series gives $x-ax^3+3a^2x^5$. May I take $c=3a^2$ and let $a$ be complex?

**Lecturer:** Calculate first, then compare.

**Solution.**

**Student:** I need $g^2g^*$ to first order in $r$. Two factors contribute $b$ and one contributes $b^*$:

$$g^2g^*=1+(2b+b^*)\,r+O(r^2).$$

The coefficient of $r^2$ in $y/x$ is then

$$c+a(2b+b^*).$$

With $b=-a$ this becomes $c-2a^2-aa^*$. Setting it to zero gives

$$c=2a^2+|a|^2.$$

**Lecturer:** So the predistorter is

$$u=x-a\,x|x|^2+\left(2a^2+|a|^2\right)x|x|^4.$$

**Student:** For real $a$ this is $3a^2$, as I had it. For complex $a$ one of the three factors $a$ has been conjugated. Can I see that without trusting the expansion of $g^2g^*$?

**Lecturer:** Take an amplifier with $a=i\beta$ and $\beta$ real. The first-order term of $g=1-i\beta r+cr^2$ is imaginary, so it leaves the magnitude alone to that order: $|g|^2=1+O(r^2)$. Multiply the two stages:

$$\frac{y}{x}=(1-i\beta r+cr^2)(1+i\beta r)+O(r^3)=1+(c+\beta^2)\,r^2+O(r^3).$$

**Student:** That demands $c=-\beta^2$. The formula gives $2(i\beta)^2+\beta^2=-\beta^2$, which agrees. My $3a^2$ would give $-3\beta^2$ and leave $-2\beta^2r^2$ behind.

**Lecturer:** For general $a$, your choice leaves the fifth-order coefficient

$$3a^2-(2a^2+|a|^2)=a(a-a^*)=2i\,a\,\mathrm{Im}\,a.$$

It vanishes if and only if $a$ is real.

## Problem 4: Find what is left

**Lecturer:** Determine the coefficient $D$ in

$$y=x+D\,x|x|^6+O(|x|^9),$$

and show that $D\neq0$ whenever $a\neq0$.

**Solution.**

**Student:** The predistorter has no $r^3$ term, so $D$ comes from $a\,r\,g^2g^*$ alone. I need the $r^2$ coefficient of $g^2g^*$. Since

$$g^2=1+2br+(b^2+2c)r^2+\dots,\qquad g^*=1+b^*r+c^*r^2,$$

that coefficient is $b^2+2c+2bb^*+c^*$. Now insert $b=-a$ and $c=2a^2+|a|^2$:

$$a^2+\left(4a^2+2|a|^2\right)+2|a|^2+\left(2a^{*2}+|a|^2\right)=5a^2+5|a|^2+2a^{*2}.$$

Hence

$$D=a\left(5a^2+5|a|^2+2a^{*2}\right).$$

For real $a$ it is $12a^3$. But these are complex terms with different phases. Could they cancel for some lucky phase of $a$, so that the error would be of ninth order?

**Lecturer:** Write $a=|a|e^{i\varphi}$ and take the squared magnitude.

**Student:** The bracket is $|a|^2(5e^{2i\varphi}+5+2e^{-2i\varphi})$. Its real part contains $5+7\cos2\varphi$ and its imaginary part $3\sin2\varphi$. With $k=\cos2\varphi$,

$$\frac{|D|^2}{|a|^6}=(5+7k)^2+9(1-k^2)=34+70k+40k^2.$$

**Lecturer:** Complete the square:

$$34+70k+40k^2=40\left(k+\tfrac78\right)^2+\tfrac{27}{8}.$$

**Student:** So it is at least $27/8$, and no phase makes it vanish. On $-1\le k\le1$ the largest value lies at an end of the interval. The ends give 4 and 144, so

$$\sqrt{\tfrac{27}{8}}\;|a|^3\le|D|\le12\,|a|^3.$$

**Lecturer:** That settles the order of the error: it is seventh for every nonzero $a$, and the phase of $a$ sets the size of $D$ between these two limits.

## Problem 5: Fit a model GaN HEMT amplifier

**Lecturer:** Now take a model GaN HEMT amplifier with soft compression. At the input amplitude $V_r=$ 4 V, the given readings are a gain compression of $C=$ 1 dB and a phase advance of $\theta=$ 8°, both relative to small signals. We assume that the cubic model holds up to this amplitude. The wanted envelope has the given peak $|x|=A=$ 0.7. Find $a$ and the predistorter coefficients, and check that the predistorted drive stays within the range of the model.

**Student:** Two readings for one coefficient?

**Lecturer:** One complex coefficient, hence two real unknowns.

**Solution.**

**Student:** At the reference amplitude $|u|=1$, so the relative gain is $1+a$. Its magnitude and phase are the two readings:

$$1+a=10^{-C/20}e^{i\theta},\qquad a=10^{-C/20}e^{i\theta}-1.$$

The coefficients follow from Problems 2 and 3.

| Coefficient | Real part | Imaginary part |
|---|---|---|
| $a$ | −0.117 | 0.124 |
| $b=-a$ | 0.117 | −0.124 |
| $c=2a^2+\lvert a\rvert^2$ | 0.0260 | −0.0583 |

The real part of $a$ is negative, as compression requires. But the predistorter expands. Does it push the amplifier beyond the amplitude at which it was read?

**Lecturer:** Use the triangle inequality. For every $|x|\le A$,

$$|u|\le A\left(1+|a|A^2+|c|A^4\right),$$

because the right side, with $A$ replaced by $|x|$, grows with $|x|$.

**Student:** The bound is 0.769, which is below 1. In volts, the drive amplitude stays below 3.08 V, so the whole signal lies inside the fitted range.

## Problem 6: Apply the predistorter

**Lecturer:** For the same model amplifier, find the relative error $|y/x-1|$ at the peak $|x|=A$, with and without predistortion. Then apply two equal tones and find the level of the nearest intermodulation sidebands.

**Solution.**

**Student:** For the peak error I use the full expression of Problem 1, $y/x=g+a\,r\,g^2g^*$ with $r=A^2$, so no order is dropped. I also include my earlier guess $3a^2$.

| Predistorter function $g$ | Error at the peak (%) |
|---|---|
| $1$ | 8.37 |
| $1-ar$ | 1.66 |
| $1-ar+3a^2r^2$ | 0.766 |
| $1-ar+(2a^2+\lvert a\rvert^2)r^2$ | 0.371 |

The last row has the smallest error of the four. The conjugate matters in this amplifier, because its phase shift makes $a$ complex.

**Lecturer:** Now the two tones. With spacing $\Delta\omega$ and $\vartheta=\Delta\omega\,t/2$, the envelope is $x=A\cos\vartheta$, which means a tone of amplitude $A/2$ on each side of the carrier. The nearest sidebands belong to $\cos3\vartheta$. Define

$$S_n=\frac1\pi\int_0^{2\pi}y(\vartheta)\cos n\vartheta\;d\vartheta,\qquad L=20\log_{10}\left|\frac{S_3}{S_1}\right|.$$

$L$ is the level of each such sideband relative to a tone at the output.

**Student:** Without predistortion, $\cos^3\vartheta=\tfrac34\cos\vartheta+\tfrac14\cos3\vartheta$ gives

$$L=20\log_{10}\frac{|a|A^2/4}{\left|1+3aA^2/4\right|},$$

which is -33.2 dB. With the fifth-order predistorter I have cancelled the third-order distortion. Shouldn't the sideband at $3\vartheta$ be gone?

**Lecturer:** The order of a term and the position of its sidebands are different things. The remaining seventh-order term is $DA^7\cos^7\vartheta$, and $\cos^7\vartheta$ contains $\tfrac{21}{64}\cos3\vartheta$. It therefore contributes $\tfrac{21}{64}DA^7$ to $S_3$.

**Student:** So I put the complete $y=x(g+a\,r\,g^2g^*)$, with $r=A^2\cos^2\vartheta$, into the integrals. The level becomes -58.3 dB, which is 25.1 dB lower than without predistortion.

**Lecturer:** The three coefficients $1$, $-a$ and $2a^2+|a|^2$ thus follow from one compression reading and one phase reading, and the sideband that remains comes from the terms of seventh and higher order.